# Why Hund coupling has two faces at two electrons in three orbitals: a program that tests the result

```python
# Janus effect of Hund coupling: 3 degenerate orbitals, N=2 (n=1/3), semicircular band, unit D.
# Ising H = Delta N(N-1)/2 + J m, Delta=U-3J, m=3*(double occ.)+(antiparallel interorbital pairs).
# Slave spins: E=<H>-a<X>^2, X=sum sigma^x, a=|e0|/(24 s^2), s^2=n(1-n), sqrt(Z)=<X>/(12 s),
# Hs=H+lam N-h X, h=2a<X>, <N>=2; e0 = band energy per spin-orbital.
# Tested: gap U-3J; Uc1=3J+W from (3/4)|e0| min_x[w-/x+sum w_k/(Delta-x+kJ)]=1; true Uc;
# 1-Z=s^6[U^2+2(U-2J)^2+2(U-3J)^2]/(4e0^2) at weak U; dZ/dJ=-2dZ/dU at J=0; Z_H at Delta=0,J->inf.
# Full Kanamori (rotationally invariant slave bosons, multiplet amplitudes) is the cross-check.
import numpy as np
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.integrate import quad

n = 1/3; s = np.sqrt(n*(1-n))
rho = lambda e: 2/np.pi*np.sqrt(1-e*e)
mu = brentq(lambda m: quad(rho, -1, m, epsabs=1e-13)[0]-n, -0.9, 0.9, xtol=1e-14)
e0 = abs(quad(lambda e: e*rho(e), -1, mu, epsabs=1e-13)[0])
assert abs(e0-2/(3*np.pi)*(1-mu*mu)**1.5) < 1e-9
a = e0/(24*s*s)
print(f"n={n:.4f} s={s:.4f} mu={mu:.4f} D |e0|={e0:.4f} D a={a:.5f} D")

# Fock space, flavour index 2*orbital+spin
occ = np.array([[(k >> f) & 1 for f in range(6)] for k in range(64)])
N64 = occ.sum(1); c = []
for f in range(6):
    M = np.zeros((64, 64))
    for k in range(64):
        if occ[k, f]: M[k ^ (1 << f), k] = (-1)**occ[k, :f].sum()
    c.append(M)
def atom(U, J, full):
    V = lambda f, g: U if f//2 == g//2 else (U-2*J if f % 2 != g % 2 else U-3*J)
    H = np.diag(sum(V(f, g)*occ[:, f]*occ[:, g] for f in range(6) for g in range(f))).astype(float)
    if full:
        for p in range(3):
            for q in range(3):
                if p != q:
                    H -= J*c[2*p].T@c[2*p+1]@c[2*q+1].T@c[2*q]
                    H += J*c[2*p].T@c[2*p+1].T@c[2*q+1]@c[2*q]
    return H
def levels(U, J, full, N):
    i = np.where(N64 == N)[0]
    return np.linalg.eigvalsh(atom(U, J, full)[np.ix_(i, i)])
for full, name, dg in ((False, "Ising", 6), (True, "Kanamori", 9)):
    E = [levels(4, 1, full, N) for N in range(7)]
    g2 = E[3][0]+E[1][0]-2*E[2][0]; g3 = E[4][0]+E[2][0]-2*E[3][0]
    d = int(np.sum(E[2] < E[2][0]+1e-9)); d0 = int(np.sum(abs(levels(4, 0, full, 2)-4) < 1e-9))
    assert abs(g2-1) < 1e-9 and abs(g3-6) < 1e-9 and d == dg and d0 == 15
    print(f"{name} atom U=4 J=1 D: gap N=2 {g2:.3f} D, N=3 {g3:.3f} D, degeneracy {d0}->{d}")

class Model:
    def __init__(self, P, H1):
        d = np.array([np.trace(p) for p in P]); self.P = P; self.d = d
        self.N = np.round([np.diag(p)@N64/x for p, x in zip(P, d)])
        self.m = np.round([np.trace(p@H1)/x for p, x in zip(P, d)], 9)
        T = np.array([[sum(np.trace(p@o.T@q@o) for o in c) for q in P] for p in P])/np.sqrt(np.outer(d, d))
        self.X = T+T.T
cls = {}
for k in range(64):
    key = min(tuple(sorted((occ[k, 2*p+t], occ[k, 2*p+1-t]) for p in range(3))) for t in (0, 1))
    cls.setdefault(key, []).append(k)
m64 = np.diag(atom(3, 1, False))
IS = Model([np.diag(np.isin(np.arange(64), v)*1.0) for v in cls.values()], atom(3, 1, False))
HK = atom(3, 1, True); w, v = np.linalg.eigh(HK+100*np.diag(N64)); lab = np.round(w, 6)
KA = Model([v[:, lab == x]@v[:, lab == x].T for x in np.unique(lab)], HK)
X64 = np.array([[float(bin(i ^ j).count("1") == 1) for j in range(64)] for i in range(64)])
B = np.array([np.diag(p)/np.sqrt(x) for p, x in zip(IS.P, IS.d)])
assert np.allclose(B@X64@B.T, IS.X) and len(IS.P) == 13 and len(KA.P) == 13

WT = {IS: (4., [(0, 3.), (2, 1.), (4, 2.)]), KA: (6., [(0, 4.), (3, 2.5), (5, 1.5)])}
for M, name in ((IS, "Ising"), (KA, "Kanamori")):
    g = np.where((M.N == 2) & (M.m == 0))[0][0]
    wm = sum(M.X[g, M.N == 1]**2); wp = sorted((M.m[j], M.X[g, j]**2) for j in np.where(M.N == 3)[0])
    assert abs(wm-WT[M][0]) < 1e-9 and np.allclose(wp, WT[M][1])
    print(f"{name} weights: w-={wm:.2f}; (k,w)=", [(round(float(x)), round(float(y), 2)) for x, y in wp])
u = X64@((N64 == 2)/np.sqrt(15)); w0 = (sum(u[N64 == 1]**2), sum(u[N64 == 3]**2))
assert np.allclose(w0, (10, 12))
Sz = (occ[:, 0::2].sum(1)-occ[:, 1::2].sum(1))/2; k0 = 0b000101
nb = [k for k in range(64) if N64[k] == 2 and bin(k ^ k0).count("1") == 2]
kept = [k for k in nb if m64[k] == 0]; flip = [k for k in nb if m64[k] > 0 and Sz[k] != Sz[k0]]
assert len(nb) == round(w0[0])-2 and len(kept) == 2 and len(flip) == len(nb)-len(kept)
print(f"J=0 weights w-={w0[0]:.2f} w+={w0[1]:.2f}; moves {len(nb)}, kept {len(kept)}, lost with spin flip {len(flip)}")

def spin(M, U, J, h):
    dg = (U-3*J)*(M.N*(M.N-1)/2-1)+J*M.m
    gs = lambda l: np.linalg.eigh(np.diag(dg+l*(M.N-2))-h*M.X)[1][:, 0]
    lam = brentq(lambda l: gs(l)**2@(M.N-2), -6*U-20*h, U+20*h, xtol=1e-14, maxiter=400)
    p = gs(lam)
    return p@M.X@p, p**2@dg, lam, p
def solve(M, U, J):
    g = lambda h: 2*a*spin(M, U, J, h)[0]-h
    hs = np.geomspace(2e-3, 1.001*e0/s, 24); gv = [g(h) for h in hs]; best = (0., 0., None)
    for i in range(23):
        if gv[i] > 0 >= gv[i+1]:
            h = brentq(g, hs[i], hs[i+1], xtol=1e-14); r = spin(M, U, J, h); E = r[1]-a*r[0]**2
            if E < best[0]-1e-12: best = (E, (r[0]/(12*s))**2, (h, r[2], r[3]))
    return best
Z = lambda U, J, M=IS: solve(M, U, J)[1]
def ratio(M, al, h):
    r = spin(M, 1., al, h); return r[1]/r[0]**2
def Uc(M, al):
    hs = (1-3*al)*np.geomspace(3e-4, 1, 30); f = [ratio(M, al, h) for h in hs]; i = int(np.argmin(f)); h = hs[i]
    if i > 0:
        h = np.exp(minimize_scalar(lambda t: ratio(M, al, np.exp(t)), method="bounded",
                   bounds=(np.log(hs[i-1]), np.log(hs[min(i+1, 29)])), options={"xatol": 1e-5}).x)
    r = spin(M, 1., al, h)
    return a*r[0]**2/r[1], (r[0]/(12*s))**2
def Uc1(M, al):
    wm, wp = WT[M]; De = 1-3*al
    x = brentq(lambda x: -wm/x**2+sum(y/(De-x+k*al)**2 for k, y in wp), 1e-6*De, De*(1-1e-6), xtol=1e-15)
    q = [(k, y/(De-x+k*al)**2) for k, y in wp]
    F = wm/x+sum(y/(De-x+k*al) for k, y in wp)
    return 0.75*e0*F, 3-sum(k*y for k, y in q)/sum(y for k, y in q)

# direct constrained minimisation over all 64 amplitudes
for U, J in ((4., 0.), (4., 1.), (2., 0.3)):
    dg = np.diag(atom(U, J, False))-(U-3*J)
    res = minimize(lambda p: p**2@dg-a*(p@X64@p)**2, np.sqrt(n**N64*(1-n)**(6-N64)),
                   jac=lambda p: 2*dg*p-4*a*(p@X64@p)*(X64@p), method="SLSQP",
                   constraints=[{"type": "eq", "fun": lambda p: p@p-1, "jac": lambda p: 2*p},
                                {"type": "eq", "fun": lambda p: p**2@(N64-2), "jac": lambda p: 2*p*(N64-2)}],
                   options={"ftol": 1e-14, "maxiter": 1000})
    b = solve(IS, U, J)
    assert abs(res.fun-b[0]) < 1e-6 and abs((res.x@X64@res.x/(12*s))**2-b[1]) < 5e-4
assert abs(Z(0, 0)-1) < 1e-9 and abs(Z(0, 0, KA)-1) < 1e-9 and abs(Z(3, 0)-Z(3, 0, KA)) < 1e-9

U0 = 0.75*e0*(np.sqrt(10)+np.sqrt(12))**2
assert abs(Uc(IS, 0.)[0]/U0-1) < 1e-3 and abs(Uc(KA, 0.)[0]/U0-1) < 1e-3
print(f"Uc(J=0)={U0:.3f} D = {U0/e0:.2f}|e0|")
for M, name, lim in ((IS, "Ising", (2+6**.5, 2+3**.5)), (KA, "Kanamori", (6**.5+8**.5, 6**.5+2))):
    W0, Wi = 0.75*e0*lim[0]**2, 0.75*e0*lim[1]**2
    Jbig = 2000.; X = spin(M, 3*Jbig+Wi, Jbig, 1e-3)[0]
    assert abs(2*a*X/1e-3-1) < 2e-3
    X = spin(M, W0+3e-3, 1e-3, 1e-4)[0]
    assert abs(2*a*X/1e-4-1) < 3e-3
    print(f"{name}: W(0+)={W0:.3f} D W(inf)={Wi:.3f} D slope(0+)={Uc1(M, 1e-7)[1]:.3f}")
    tab = {}
    for al in (0.01, 0.03, 0.05, 0.1, 0.15, 0.2, 0.25, 0.3):
        u, zj = Uc(M, al); u1, sl = Uc1(M, al); tab[al] = u
        assert abs(a/ratio(M, al, 3e-4*(1-3*al))/u1-1) < 1e-3 and u > u1*(1-1e-3)
        if al >= 0.25: assert abs(u/u1-1) < 1e-3 and zj < 1e-3
        if M is IS and al <= 0.03: assert u > u1+0.3 and zj > 0.05
        print(f" J/U={al:.2f} Uc={u:.3f} J={al*u:.3f} Uc1={u1:.3f} W1={u1*(1-3*al):.3f} D slope={sl:.3f} Zjump={zj:.3f}")
    assert tab[0.1] < tab[0.01] and tab[0.1] < U0 < tab[0.25]
    lin = [a/ratio(M, al, 7.5e-5) for al in (0.248, 0.252)]
    assert abs((lin[1]-lin[0])/(0.252*lin[1]-0.248*lin[0])-Uc1(M, 0.25)[1]) < 1e-2
    r = minimize_scalar(lambda al: Uc(M, al)[0], bounds=(0.02, 0.2), method="bounded", options={"xatol": 2e-3})
    st = brentq(lambda al: Uc(M, al)[0]-U0, 0.1, 0.25, xtol=1e-4)
    print(f" min Uc={r.fun:.2f} D near J/U={r.x:.2f}; Uc=Uc(0) at J/U={st:.3f}, J={st*U0:.2f} D")
alt = brentq(lambda al: ratio(IS, al, 2e-3)-ratio(IS, al, 1e-3), 0.05, 0.25, xtol=1e-5)
print(f"Ising h^4 term changes sign at J/U={alt:.3f}")

# weak coupling (Richardson removes the cubic term)
for al in (0., 0.25):
    cw = s**6*(1+2*(1-2*al)**2+2*(1-3*al)**2)/(4*e0**2)
    num = 2*(1-Z(1e-3, al*1e-3))/1e-6-(1-Z(2e-3, al*2e-3))/4e-6
    assert abs(num/cw-1) < 2e-3
    print(f"weak coupling J/U={al:.2f}: (1-Z)/U^2={cw:.4f} D^-2 (numerical {num:.4f})")
dl = 1e-3; Z40 = Z(4, 0)
dJ = (Z(4, dl)-Z(4, -dl))/(2*dl); dU = (Z(4+dl, 0)-Z(4-dl, 0))/(2*dl)
assert dJ > 0 and abs(dJ/(-2*dU)-1) < 2e-3
t1 = Z(4.004, 0.002)-Z40; t2 = Z(4.008, 0.004)-Z40
assert t1 < 0 and abs(t2/t1-4) < 0.2
print(f"U=4 D J=0: dZ/dU={dU:.4f} dZ/dJ={dJ:.4f} 1/D; at fixed U-2J, from a one-sided finite step with higher orders included, dZ={t1/4e-6:.2f} J^2/D^2")

# polarised chain against full solution at Delta=0, large J
for M, name, el in ((IS, "Ising", (6**.5, 2, 3**.5)), (KA, "Kanamori", (6**.5, 6**.5, 2))):
    C = np.diag(el, 1)+np.diag(el, -1); Nc = np.arange(4.)
    gs = lambda l: np.linalg.eigh(l*np.diag(Nc)-C)[1][:, 0]
    p = gs(brentq(lambda l: gs(l)**2@Nc-2, -20, 20)); ZH = (p@C@p/(12*s))**2
    assert abs(ZH-Z(15000., 5000., M)) < 1e-3 and ZH < 0.5
    print(f"{name} Z_H={ZH:.4f} <X>={p@C@p:.3f} p(N=0..3)=", np.round(p**2, 3))

D64 = (occ[:, 0::2]*occ[:, 1::2]).sum(1)
Q64 = ((occ[:, 0::2]+occ[:, 1::2]-N64[:, None]/3)**2).sum(1)
ob = lambda p, o: p**2@(B**2@o)
Qi = [ob(spin(IS, 8., J, 1e-3)[3], Q64) for J in (0., 1.)]
assert abs(Qi[0]-16/15) < 1e-4 and abs(Qi[1]-2/3) < 1e-4
print(f"insulator orbital variance Q: J=0 {Qi[0]:.4f}, J>0 {Qi[1]:.4f}")

# worked example
zz = {U: (Z(U, 0), Z(U, U/4)) for U in (1., 4., 7.)}
for U in zz: print(f"U={U:.0f} D: Z(J=0)={zz[U][0]:.4f} Z(J=U/4)={zz[U][1]:.4f} Kanamori Z(U/4)={Z(U, U/4, KA):.4f}")
assert zz[1.][1] > zz[1.][0] and zz[4.][1] < zz[4.][0] and zz[7.][0] == 0 and zz[7.][1] > 0.01
cr = [brentq(lambda U: Z(U, U/4)-Z(U, 0), lo, hi, xtol=1e-4) for lo, hi in ((1, 4), (4, 6.2))]
print(f"Z(U/4)=Z(0) at U={cr[0]:.2f} D and U={cr[1]:.2f} D")
st = {}
for J in (0., 1.):
    E, z, (h, lam, p) = solve(IS, 4., J); st[J] = (ob(p, D64), ob(p, Sz**2), ob(p, Q64))
    print(f"U=4 J={J:.0f} D: h={h:.4f} lam={lam:.4f} E-E2={E:.4f} D <X>={h/(2*a):.3f} 1/Z={1/z:.2f}")
    print(f"  <Dbl>={st[J][0]:.4f} <Sz^2>={st[J][1]:.4f} Q={st[J][2]:.4f} P(m=0)={p**2@(IS.m == 0):.3f} P(N=2)={p**2@(IS.N == 2):.3f}")
assert st[1.][0] < st[0.][0] and st[1.][1] > st[0.][1] and 0.5 < st[1.][2] < st[0.][2]
pD = (Z(4+dl, 1)-Z(4-dl, 1))/(2*dl); pJ = (Z(4+3*dl, 1+dl)-Z(4-3*dl, 1-dl))/(2*dl)
assert pD < 0 and pJ < 0
print(f"U=4 J=1 D: gap face -3dZ/dDelta={-3*pD:.4f}, multiplet face dZ/dJ|Delta={pJ:.4f}, net={pJ-3*pD:.4f} 1/D")
Js = [0, 0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.8, 1.0, 1.2]; zs = [Z(4, J) for J in Js]
assert min(zs[1:-1]) < min(zs[0], zs[-1])
print("U=4 D, J/D:", " ".join(f"{J:.2f}" for J in Js))
print("        Z :", " ".join(f"{z:.3f}" for z in zs))
zk, z5 = Z(5, 0.75, KA), Z(5, 0)
assert zk < z5
print(f"U=5 D: Z(J=0)={z5:.4f}, Kanamori Z(J=0.75 D)={zk:.4f}")
print("success")
```

Printed output:

```
n=0.3333 s=0.4714 mu=-0.2649 D |e0|=0.1903 D a=0.03567 D
Ising atom U=4 J=1 D: gap N=2 1.000 D, N=3 6.000 D, degeneracy 15->6
Kanamori atom U=4 J=1 D: gap N=2 1.000 D, N=3 6.000 D, degeneracy 15->9
Ising weights: w-=4.00; (k,w)= [(0, 3.0), (2, 1.0), (4, 2.0)]
Kanamori weights: w-=6.00; (k,w)= [(0, 4.0), (3, 2.5), (5, 1.5)]
J=0 weights w-=10.00 w+=12.00; moves 8, kept 2, lost with spin flip 6
Uc(J=0)=6.266 D = 32.93|e0|
Ising: W(0+)=2.825 D W(inf)=1.988 D slope(0+)=1.333
 J/U=0.01 Uc=4.988 J=0.050 Uc1=2.865 W1=2.779 D slope=1.450 Zjump=0.274
 J/U=0.03 Uc=4.412 J=0.132 Uc1=2.959 W1=2.693 D slope=1.677 Zjump=0.362
 J/U=0.05 Uc=4.142 J=0.207 Uc1=3.075 W1=2.614 D slope=1.891 Zjump=0.383
 J/U=0.10 Uc=3.924 J=0.392 Uc1=3.494 W1=2.445 D slope=2.341 Zjump=0.321
 J/U=0.15 Uc=4.231 J=0.635 Uc1=4.201 W1=2.310 D slope=2.652 Zjump=0.095
 J/U=0.20 Uc=5.501 J=1.100 Uc1=5.501 W1=2.200 D slope=2.844 Zjump=0.000
 J/U=0.25 Uc=8.437 J=2.109 Uc1=8.437 W1=2.109 D slope=2.948 Zjump=0.000
 J/U=0.30 Uc=20.325 J=6.097 Uc1=20.325 W1=2.032 D slope=2.993 Zjump=0.000
 min Uc=3.92 D near J/U=0.10; Uc=Uc(0) at J/U=0.218, J=1.37 D
Kanamori: W(0+)=3.975 D W(inf)=2.825 D slope(0+)=1.125
 J/U=0.01 Uc=5.056 J=0.051 Uc1=4.023 W1=3.903 D slope=1.272 Zjump=0.240
 J/U=0.03 Uc=4.599 J=0.138 Uc1=4.142 W1=3.769 D slope=1.555 Zjump=0.263
 J/U=0.05 Uc=4.470 J=0.223 Uc1=4.295 W1=3.651 D slope=1.815 Zjump=0.206
 J/U=0.10 Uc=4.867 J=0.487 Uc1=4.867 W1=3.407 D slope=2.336 Zjump=0.000
 J/U=0.15 Uc=5.860 J=0.879 Uc1=5.860 W1=3.223 D slope=2.671 Zjump=0.000
 J/U=0.20 Uc=7.701 J=1.540 Uc1=7.701 W1=3.080 D slope=2.860 Zjump=0.000
 J/U=0.25 Uc=11.871 J=2.968 Uc1=11.871 W1=2.968 D slope=2.956 Zjump=0.000
 J/U=0.30 Uc=28.767 J=8.630 Uc1=28.767 W1=2.877 D slope=2.994 Zjump=0.000
 min Uc=4.47 D near J/U=0.05; Uc=Uc(0) at J/U=0.164, J=1.03 D
Ising h^4 term changes sign at J/U=0.163
weak coupling J/U=0.00: (1-Z)/U^2=0.3789 D^-2 (numerical 0.3789)
weak coupling J/U=0.25: (1-Z)/U^2=0.1232 D^-2 (numerical 0.1232)
U=4 D J=0: dZ/dU=-0.1714 dZ/dJ=0.3429 1/D; at fixed U-2J, from a one-sided finite step with higher orders included, dZ=-4.76 J^2/D^2
Ising Z_H=0.2757 <X>=2.970 p(N=0..3)= [0.052 0.215 0.413 0.32 ]
Kanamori Z_H=0.3693 <X>=3.438 p(N=0..3)= [0.043 0.221 0.431 0.306]
insulator orbital variance Q: J=0 1.0667, J>0 0.6667
U=1 D: Z(J=0)=0.8920 Z(J=U/4)=0.9155 Kanamori Z(U/4)=0.8986
U=4 D: Z(J=0)=0.4680 Z(J=U/4)=0.3717 Kanamori Z(U/4)=0.4556
U=7 D: Z(J=0)=0.0000 Z(J=U/4)=0.1192 Kanamori Z(U/4)=0.2834
Z(U/4)=Z(0) at U=1.43 D and U=5.01 D
U=4 J=0 D: h=0.2761 lam=-5.8525 E-E2=-0.1165 D <X>=3.870 1/Z=2.14
  <Dbl>=0.2209 <Sz^2>=0.3896 Q=1.0388 P(m=0)=0.431 P(N=2)=0.797
U=4 J=1 D: h=0.2461 lam=-1.7273 E-E2=-0.1363 D <X>=3.449 1/Z=2.69
  <Dbl>=0.0098 <Sz^2>=1.0258 Q=0.5554 P(m=0)=0.947 P(N=2)=0.632
U=4 J=1 D: gap face -3dZ/dDelta=0.4630, multiplet face dZ/dJ|Delta=-0.2524, net=0.2106 1/D
U=4 D, J/D: 0.00 0.05 0.10 0.20 0.30 0.40 0.50 0.60 0.80 1.00 1.20
        Z : 0.468 0.475 0.469 0.428 0.000 0.000 0.000 0.254 0.319 0.372 0.401
U=5 D: Z(J=0)=0.2817, Kanamori Z(J=0.75 D)=0.1771
success
```
